Electron-counting charges and the (2×4)/c(2×8) ordering energy of GaAs(001)

For the β2 structure of As-rich GaAs(001), electron counting puts −1/2 e on each dimer As atom and +3/4 e on each threefold-coordinated Ga atom. With these point charges c(2×8) ordering lies below (2×4) by about 161 μeV per primitive cell without screening, or 27 μeV with a flat dielectric boundary at the top As plane. The difference depends on where the dimer atoms sit: on undimerized sites the two energies are equal. To leading order

Δ = E[c(2×8)] − E[(2×4)] ≈ −(4k/s) cos²(πb/L) K₀(3π).

Here k = e²/(4πε₀), s = a/√2 is the surface spacing, b is the dimer length, L = 2s is the period along the dimer bond, and K₀ is a modified Bessel function. Charges q below are in units of e. These are electrostatic energies at fixed atomic positions, not total surface energies.

**The naive scheme and its first failure**

The obvious scheme counts electrons, puts the charges on ideal lattice sites and sums Coulomb energies. The counting is sound. An As atom brings five valence electrons to four bonds, 5/4 per bond; a Ga atom brings three, 3/4 per bond. A Ga–As bond thus receives its two electrons. Let every As dangling bond be full and every Ga dangling bond empty.

A dimer As atom has two bonds to Ga, one dimer bond and one lone pair. It must supply 5/4 electron to each Ga bond, one to the dimer bond and two to the lone pair. A threefold Ga atom supplies only three bond shares. The charges are

q(As) = 5 − 2(5/4) − 1 − 2 = −1/2,
q(Ga) = 3 − 3(3/4) = +3/4.

Fourfold atoms come out neutral. The β2 cell has two top dimers, one dimer in the trench and four threefold Ga atoms, so its charge is 6(−1/2) + 4(3/4) = 0. A fully dimerized surface has eight dimer As atoms and no threefold Ga in the same area. Its charge is −4 e, so it cannot satisfy the rule.

Let x run along the dimer bond, y across the trenches and z outward. The charged rows, which run along x, are:

- top dimers at y = 0 and s, z = 0, centred at x = s/2;
- threefold Ga at y = −s/2 and 3s/2, z = −a/4, with x = 0 and s;
- the trench dimer at y = 5s/2, z = −a/2, centred at x = s.

Both orderings repeat this motif with the vector (2s, 0). The second vector is (0, 4s) for (2×4) and (s, 4s) for c(2×8). Both primitive cells have area A = 8s². The only change is that alternate blocks slide by s along x.

On ideal sites each row holds equal charges a distance s apart. Sliding it by s maps it onto itself, so Δ = 0. The scheme must therefore put the As charges at their dimerized positions, x = centre ± b/2.

**The second failure: a small difference of slow sums**

The energies to be subtracted are about −8.19 eV per cell and differ by two parts in 10⁵. Neutral cells interact at large distance R at most as R⁻³. The sum over a plane converges, but cutting it at R leaves an error that falls only as 1/R. Ewald's division cures this. Write

1/r = erfc(αr)/r + erf(αr)/r,

where α is an arbitrary inverse length. The first part is short-ranged and is summed over lattice vectors. The second is smooth and is summed over reciprocal vectors G of the surface lattice. To transform it in the plane, use

erf(αr)/r = (2/√π) ∫₀^α exp(−t²r²) dt.

With r² = ρ² + z², where ρ is here the in-plane distance, the plane transform of exp(−t²ρ²) is (π/t²) exp(−G²/4t²). Hence

F(G,z) = 2√π ∫₀^α t⁻² exp(−G²/4t² − t²z²) dt.

For G ≠ 0 this integral is

F(G,z) = (π/G)[e^{Gz} erfc(G/2α + αz) + e^{−Gz} erfc(G/2α − αz)].

To verify it, differentiate with respect to α. Completing the squares gives both terms the common exponential exp(−G²/4α² − α²z²), with prefactors −(2/√π)(−G/2α² + z) and −(2/√π)(−G/2α² − z). The z parts cancel, the sum is (2/√π)G/α², and multiplying by π/G returns the integrand at t = α. Both sides vanish as α → 0.

For G = 0 the integral diverges at small t. Add and subtract 1 from exp(−t²z²). The divergent piece does not depend on z, so it multiplies (Σq)² = 0. The rest follows by integration by parts:

∫₀^α t⁻²[exp(−t²z²) − 1] dt = [1 − exp(−α²z²)]/α − √π z erf(αz).

Multiplying by 2√π and dropping the constant 2√π/α, again by neutrality, gives

F(0,z) = −2π[z erf(αz) + exp(−α²z²)/(α√π)].

The smooth sum also contains each charge acting on itself. Since erf(αr)/r → 2α/√π as r → 0, this must be subtracted. With ρᵢⱼ the in-plane separation vector, the energy per cell is

E/k = ½ Σᵢⱼ qᵢqⱼ Σ′_R erfc(α|rᵢⱼ+R|)/|rᵢⱼ+R|
 + (1/2A) Σᵢⱼ qᵢqⱼ Σ_G F(G,zᵢⱼ) cos(G·ρᵢⱼ)
 − (α/√π) Σᵢ qᵢ².

The prime omits i = j at R = 0. Evaluate this once for each second lattice vector, with the same motif, and subtract.

With the inputs a = 0.565 nm and b = 0.25 nm, chosen to lie close to GaAs, s = 0.3995 nm and k/s = 3.604 eV. The Ewald energies are −8.191557 eV for (2×4) and −8.191717 eV for c(2×8), so Δ = −160.7 μeV per cell. A direct sum over neutral cells, with a smooth window extrapolated to infinite width, gives −8.191555 and −8.191716 eV. The totals have no meaning as surface energies: they include, for example, the repulsion k/(4b) inside each dimer. That repulsion is the same in both orderings and cancels.

**What the difference contains**

The subtraction can be done before the summation, which shows what sets its size. Copy n of the motif lies 4ns away in y. In c(2×8) it is also displaced by ns in x. For even n this is a whole number of periods L and changes nothing. For odd n it is equivalent to L/2.

Consider a row of unit charges with period L, seen at perpendicular distance ρ = √(y²+z²). Its cosine coefficients follow from

∫ cos(κ₁x)/√(x²+ρ²) dx = 2K₀(κ₁ρ), κ₁ = 2πm/L,

with the integral over all x. Apart from a part independent of x, the row potential is therefore

V(x,ρ) = (4/L) Σ_{m≥1} K₀(2πmρ/L) cos(2πmx/L).

The part independent of x is unaffected by sliding. A slide of L/2 multiplies harmonic m by (−1)ᵐ, so even harmonics cancel in the difference and odd ones acquire a factor −2. With the usual ½ for pair energies,

Δ = −(4k/L) Σ_{n odd} Σᵢⱼ qᵢqⱼ Σ_{m odd>0} cos(2πmxᵢⱼ/L) K₀(2πmρᵢⱼₙ/L),

where n takes both signs. This row sum also gives −160.7 μeV.

Each row enters through its amplitude C = Σ q exp(2πimx/L), summed over one period. Three consequences follow for odd m.

- Ideal Ga rows have two equal charges L/2 apart, so C = 0.
- A dimer centred at x_c has C = −cos(πmb/L) exp(2πimx_c/L). At b = L/2 this vanishes, which recovers the failure of the ideal-site scheme.
- Trench and top dimers have centres L/4 apart. Their product contains cos(πm/2) = 0, so they do not couple in Δ.

The nearest top dimers across a trench are 3s apart. Their pair appears twice, for n = +1 and n = −1. Keeping m = 1 gives

Δ ≈ −(4k/L) · 2 cos²(πb/L) K₀(3π) = −(4k/s) cos²(πb/L) K₀(3π).

With cos²(πb/L) = 0.3076 and K₀(3π) = 3.253×10⁻⁵,

Δ ≈ −4 × 3.604 eV × 0.3076 × 3.253×10⁻⁵ = −144 μeV.

The rest comes mainly from dimers 4s from their own copies. The one trench dimer contributes −5.4 μeV, and the two top dimers contribute twice that. The sum, −144.3 − 5.4 − 10.8 = −160.5 μeV, leaves about −0.2 μeV for top dimers 5s apart and smaller terms.

The smallness is thus geometric. The net row charge does not feel the slide, and the alternating part of the potential decays roughly as exp(−πρ/s).

**When the sign is fixed**

Like-charged dimers facing each other prefer to be staggered. With several kinds of charge in a block that picture is incomplete, so the sign needs its own argument. Put κ₁ = 2πm/L and κ = √(κ₁²+p²). Then

K₀(κ₁√(y²+z²)) = ½ ∫ dp e^{ipz} e^{−κ|y|}/κ,

with p running over all real values. To see this, note that K₀ solves (−∇² + κ₁²)K₀ = 2πδ(y)δ(z). A Fourier transform in z leaves (−d²/dy² + κ²)g = 2πδ(y), whose decaying solution is g = πe^{−κ|y|}/κ. The inverse transform supplies dp/2π.

Let a block and its copy at distance D be separated in y, so that D + yᵢ − yⱼ > 0 for every pair. The pair sum at given p is then e^{−κD} S₋S₊*, where

S± = Σᵢ qᵢ exp[i(κ₁xᵢ + pzᵢ) ± κyᵢ].

If the block has a mirror plane normal to y, then S₊ = S₋ when y is measured from that plane. The product becomes |S|² ≥ 0, and the minus sign in the row formula gives Δ ≤ 0. In β2 the top block, with its Ga atoms, has such a mirror; so does the trench dimer. They may be treated separately because of the quarter-period phase, provided the top block is also symmetric under reflection in x about its centre.

The mirror condition matters. Slide one of the two top dimers by s within every block. Its amplitude changes sign, the facing dimers are now staggered in (2×4), and Δ becomes +128 μeV. The rule that electrostatics favours c(2×8) therefore belongs to the symmetric motif, not to every arrangement with the same charges.

**The third failure: bare Coulomb forces**

The surface charges lie between vacuum and a polarizable crystal. Since the atoms are held fixed, the electronic permittivity is the relevant one; take ε = 11 as a rough value. A charge in the crystal at depth d below a flat boundary has an image at height d above it, with strength β = (ε−1)/(ε+1). The interaction is (k/ε)(1/r + β/r′), where r′ is the distance to the image. On the boundary r = r′, and

(1+β)/ε = 2/(ε+1) = 1/6.

This gives Δ = −160.7/6 = −26.8 μeV per cell. Including the depth of each layer changes it to −26.6 μeV for a boundary at the top As plane and −25.0 μeV for one 0.1 nm higher. Lowering the boundary matters much more. The top charges then lie in vacuum and interact as k(1/r − β/r′), and Δ becomes −43 μeV for a boundary 0.1 nm below the top As plane and −57 μeV for one 0.14 nm below.

Screening of this kind preserves the sign. With z measured from the boundary, the factor cos p(z−z′) becomes

cos p(z−z′) + β cos p(z+z′)
 = (1+β) cos pz cos pz′ + (1−β) sin pz sin pz′.

For |β| ≤ 1 both coefficients are non-negative, so the mirror argument applies to each product. A continuum dielectric at atomic distances remains an approximation. The flat boundary also fills the trench with dielectric, although the facing dimers are separated by an open trench. Its depth, a/2 ≈ 0.28 nm, exceeds the decay length s/π ≈ 0.13 nm of the alternating field, so the real surface shape can change the factor 1/6 substantially. In the same continuum picture, a rectangular vacuum trench of depth a/2 and width between s and 2.5s lowers it to about 0.05–0.07 for the facing dimers. The screened values here are therefore rough estimates for a flat boundary.

**How far the number can be trusted**

The charge positions matter much more than raising the boundary, and about as much as lowering it. If each dimer's charge sat at its centre, the cosine factor would be one and the screened Δ would be −87 μeV. Lone pairs are extended, and a point charge on each nucleus is a choice of the model.

Ga relaxation matters as well. Let each threefold Ga atom move by δ along x toward the centre line of the top dimers. The two Ga atoms in a period are then s − 2δ apart, and the magnitude of their m = 1 amplitude is

2(3/4) cos[π(s−2δ)/L] = (3/2) sin(πδ/s).

Its sign is opposite to that of the top dimers. Ga rows face each other across only 2s, so a small displacement has a large effect. With the flat screening factor 1/6, Δ is −6.1 μeV at δ = 0.01 nm, −46 μeV at 0.02 nm and −145 μeV at 0.03 nm. The weakest value in this scan is −5.3 μeV, at 0.0085 nm. Near such a cancellation the layer depths matter: with image charges and the boundary at the top As plane, the first three values become −1.2, −27 and −104 μeV. The cancellation is incomplete because Ga and As differ in height and in distance from the mirror plane: their relative phase and relative size in S both vary with p, so one displacement cannot cancel S for all p. The trench dimer also keeps its own negative share.

Elastic forces are absent from the Ewald sum. For a rough size, let each facing dimer exert forces ±f along x at two ideal sites on an isotropic half-space with Young modulus Y and Poisson ratio ν. The standard surface displacement along a tangential point force f is

u = cf[(1−ν)/r + νx²/r³], c = (1+ν)/(πY).

Since x²/r³ = (1 + ρ∂/∂ρ)(1/r) and K₀′ = −K₁, the Coulomb factor K₀ is replaced by K₀ − νκ₁ρK₁. Fixed forces interact with energy −fu, which replaces kqq by −cff. The force pair has squared amplitude 4f². For the facing rows, κ₁ρ = 3π and

Δ_el = (4/s) c (4f²)[K₀(3π) − 3πνK₁(3π)].

With rough values Y = 85 GPa and ν = 0.30, which are the ⟨100⟩ values of GaAs, and an assumed f = 5 eV/nm, this is −50 μeV per cell. It scales as f², and continuum elasticity is being stretched to atomic distances, so only the order of magnitude is useful. It is enough to show that elastic coupling may rival the screened electrostatic term. In the isotropic formula the sign is negative because 3πν exceeds one and K₁ > K₀; ν below about 0.10 would reverse it. GaAs is not isotropic, and no single ν then fixes the sign. With its cubic elastic constants the facing-row term is about −90 μeV for forces along the actual ⟨110⟩ dimer axis, but it would be about +140 μeV for the same forces along ⟨100⟩.

For GaAs, the lattice constant, dimer length and permittivity used here are rough but representative, and 850 K is a rough growth temperature. There kT = 73 meV, far above 27 μeV. The energy that fixes the phase of one long row relative to its neighbour adds up along the row, however. With the flat-boundary value it reaches kT after

73 meV / 27 μeV ≈ 2700 cells,

or about 2.2 μm, if the dimer phase stays unbroken over that length. Real surfaces have steps, vacancies and phase slips that can interrupt it. They also relax, and the Ga scan shows that this alone can lower the electrostatic difference fivefold or more, or raise it several times. The model therefore gives a weak electrostatic preference for c(2×8). It does not predict which ordering a grown surface will show, since that also depends on elastic energy, entropy and growth kinetics. The numerical output lists the separate contributions.

Computed results

```
Lattice constant, rough: 0.565 nm
Surface spacing s: 0.399515 nm
Dimer length, rough: 0.25 nm
Electronic relative permittivity, rough: 11
Mean permittivity at boundary: 6
Coulomb constant k: 1.43996 eV nm
Energy unit k/s: 3.60428 eV
Charge per dimer As atom: -0.5 e
Charge per threefold Ga atom: 0.75 e
Number of charged As atoms per cell: 6
Number of charged Ga atoms per cell: 4
beta2 net charge per cell: 0 e
Three-dimer cell net charge: 0 e
Fully dimerized cell net charge: -4 e
Ewald energy (2x4), unscreened: -8.191556512 eV/cell
Ewald energy c(2x8), unscreened: -8.191717217 eV/cell
Direct-sum energy (2x4): -8.191555 eV/cell
Direct-sum energy c(2x8): -8.191716 eV/cell
Delta by Ewald, unscreened: -160.705 ueV/cell
Delta by Bessel rows: -160.705 ueV/cell
Ideal sites |Delta| below 0.001 ueV/cell: True
Top-dimer part of Delta: -155.29 ueV/cell
Trench-dimer part of Delta: -5.41495 ueV/cell
Dimer factor cos^2(pi b/L): 0.307558
K0(3 pi): 3.25321e-05
Facing-row estimate: -144.251 ueV/cell
Kinked-block Delta: 128.215 ueV/cell
Screened Delta: -26.78 ueV/cell
Screened Delta, charges at dimer centres: -87.09 ueV/cell
Image result, boundary at top As: -26.56 ueV/cell
Alternative boundary height: 0.1 nm
Image result, alternative boundary: -24.99 ueV/cell
Screened Delta, Ga moved 0.01 nm: -6.081 ueV/cell
Screened Delta, Ga moved 0.02 nm: -46.26 ueV/cell
Screened Delta, Ga moved 0.03 nm: -145.4 ueV/cell
Ga move giving weakest ordering in scan: 0.0085 nm
Weakest screened Delta in scan: -5.277 ueV/cell
Young modulus, rough: 85 GPa
Poisson ratio, rough: 0.3
Assumed dimer force: 5 eV/nm
Elastic facing-row estimate: -50.1 ueV/cell
Temperature, rough growth value: 850 K
Thermal energy kT: 73.25 meV
Cells in a row for ordering energy kT: 2.73e+03
Corresponding row length: 2.19e+03 nm
```
